# Retarded three-body dispersion energy from a ring of three dipole propagators, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The theorem and the ring integral

### Statement

Three neutral polarizable bodies sit at the corners \(\mathbf r_1,\mathbf r_2,\mathbf r_3\) of a triangle with sides \(r_{12},r_{23},r_{31}\), interior angles \(\theta_1,\theta_2,\theta_3\) and perimeter \(L=r_{12}+r_{23}+r_{31}\). The algebra uses Hartree atomic units with Gaussian fields, \(\hbar=1\), and the speed of light \(c\) is kept. The abbreviation \(\Pi=(r_{12}r_{23}r_{31})^3\) recurs.

**Theorem.** Under assumptions A1 to A4 below, the lowest-order part of the ground-state energy that depends on all three bodies is of sixth order in the coupling to the field, and the following holds.

(a) It equals
\[
E_3=-\frac1\pi\int_0^\infty d\xi\;\alpha_1(i\xi)\,\alpha_2(i\xi)\,\alpha_3(i\xi)\;\mathrm{Tr}\,[T_{12}T_{23}T_{31}],
\]
\[
T(\mathbf r,i\xi)=\frac{e^{-x}}{r^3}\big[A(x)\,\hat{\mathbf r}\hat{\mathbf r}-B(x)\,\mathbf 1\big],\qquad A=3+3x+x^2,\quad B=1+x+x^2,
\]
where \(x=\kappa r\), \(\kappa=\xi/c\), \(T_{AB}=T(\mathbf r_A-\mathbf r_B,i\xi)\), and \(\alpha_A(i\xi)\) is the dipole polarizability at imaginary frequency.

(b) The trace is \(e^{-\kappa L}Q(\kappa)/\Pi\), with \(Q\) a polynomial of degree six and \(Q(0)=-3(1+3\cos\theta_1\cos\theta_2\cos\theta_3)\).

(c) Near zone. For \(L\ll c/\bar\omega\), with \(\bar\omega^2=\int\xi^2\alpha_1\alpha_2\alpha_3\,d\xi\big/\int\alpha_1\alpha_2\alpha_3\,d\xi\), the energy tends to the Axilrod-Teller-Muto (ATM) form
\[
E_{\rm ATM}=C_9\,\frac{1+3\cos\theta_1\cos\theta_2\cos\theta_3}{\Pi},\qquad C_9=\frac3\pi\int_0^\infty\alpha_1\alpha_2\alpha_3\,d\xi,
\]
with an error of order \((\bar\omega L/c)^2\) relative to \(C_9/\Pi\).

(d) Far zone. For \(L\gg c/\omega_0\), with \(\omega_0\) the lowest dipole-allowed excitation energy of the three bodies and \(Q=\sum_{n=0}^6q_n\kappa^n\),
\[
E_{\rm far}=-\frac{c\,\alpha_1(0)\alpha_2(0)\alpha_3(0)}{\pi\,\Pi}\sum_{n=0}^6\frac{q_n\,n!}{L^{n+1}},
\]
with an error of order \((c/\omega_0L)^2\) relative to \(c\,\alpha_1(0)\alpha_2(0)\alpha_3(0)/(\pi L\Pi)\). This function is homogeneous of degree \(-10\) in the three sides. For an equilateral triangle of side \(R\) it is \(+\tfrac{1264}{243}\,c\,\alpha_1\alpha_2\alpha_3/(\pi R^{10})\).

The phrase "inverse tenth power at long range" needs three qualifications, each proved below. The zone is decided by the perimeter, so that one side may be short. The power refers to scaling at fixed shape, and its coefficient changes sign with the shape. The law belongs to zero temperature, and at distances well beyond \(c/(2\pi kT)\) the free energy falls as the ninth power again.

### Assumptions

**A1.** The bodies are neutral, fixed, do not overlap, and are small compared with every side. They couple to the field through their electric dipole operators \(\mathbf d_A\).

**A2.** Each body has a non-degenerate ground state \(|0\rangle\) with \(\langle0|\mathbf d_A|0\rangle=0\), separated by a gap from its excited states \(|n\rangle\), whose excitation energies are \(\omega_n\).

**A3.** The response is isotropic: \(\sum\langle0|d_i|n\rangle\langle n|d_j|0\rangle\), summed over each degenerate level, equals \(\delta_{ij}|d_n|^2\). The sum \(S=\sum_n2\omega_n|d_n|^2\) is finite.

**A4.** The temperature is zero. It is reached as the limit \(\beta=1/kT\to\infty\), and the finite-\(\beta\) formula is kept as a by-product.

The Hamiltonian follows from the field energy. The charge density of a neutral body can be written \(\rho_A=-\nabla\cdot\mathbf P_A\) with \(\mathbf P_A\) confined to the body. Then \(\mathbf D=\mathbf E+4\pi\mathbf P\), with \(\mathbf P=\sum_A\mathbf P_A\), has zero divergence, and
\[
\int\frac{E^2}{8\pi}\,d^3r=\int\frac{D^2}{8\pi}\,d^3r-\int\mathbf P\cdot\mathbf D\,d^3r+2\pi\int P^2\,d^3r .
\]
The left side contains all electric energy, the Coulomb energy included. In the last term the cross products \(\mathbf P_A\cdot\mathbf P_B\) vanish pointwise, because the bodies do not overlap, and the squares \(P_A^2\) belong to the single-body Hamiltonians \(H_A\). For small bodies \(\int\mathbf P_A\cdot\mathbf D\,d^3r=\mathbf d_A\cdot\mathbf D(\mathbf r_A)\), and magnetic couplings are dropped by A1. Add the magnetic energy \(\int B^2/8\pi\,d^3r\), with \(\mathbf B=\nabla\times\mathbf A\) and \(\mathbf A\) transverse, and take \(-\mathbf D/4\pi c\) as the momentum conjugate to \(\mathbf A\), both commuting with the variables of the bodies. Since the derivative of the energy with respect to \(\mathbf D\) is \((\mathbf D-4\pi\mathbf P)/4\pi=\mathbf E/4\pi\), Hamilton's equations give \(\partial_t\mathbf B=-c\nabla\times\mathbf E\) and \(\partial_t\mathbf D=c\nabla\times\mathbf B\), which are Maxwell's equations with the current \(\partial_t\mathbf P\). So \(\mathbf D\) and \(\mathbf B\) are quantized as a free field with energy \(\int(D^2+B^2)/8\pi\,d^3r\). Hence
\[
H=H_0+V,\qquad H_0=\sum_AH_A+\sum_{\mathbf k\lambda}\omega_k\,a^\dagger_{\mathbf k\lambda}a_{\mathbf k\lambda},\qquad V=-\sum_A\lambda_A\,\mathbf d_A\cdot\mathbf D(\mathbf r_A),
\]
with \(\omega_k=ck\) and no direct interaction between the bodies. The numbers \(\lambda_A\) count vertices and are set to one at the end. The transverse field in a box of volume \(\mathcal V\), with real polarization vectors, is
\[
\mathbf D(\mathbf r)=i\sum_{\mathbf k\lambda}\sqrt{2\pi\omega_k/\mathcal V}\;\mathbf e_{\mathbf k\lambda}\big(a_{\mathbf k\lambda}e^{i\mathbf k\cdot\mathbf r}-a^\dagger_{\mathbf k\lambda}e^{-i\mathbf k\cdot\mathbf r}\big).
\]
The normalization gives each mode the vacuum value \(\mathcal V\,(2\pi\omega_k/\mathcal V)/8\pi=\omega_k/4\) of \(\int D^2/8\pi\), the electric half of the zero-point energy. The mode set is kept finite until Lemma 4, so every expression before it is finite.

### Lemma 1: the imaginary-time series

Let \(O(\tau)=e^{\tau H_0}Oe^{-\tau H_0}\), let \(\langle\cdot\rangle\) be the thermal average with \(H_0\), and let \(\mathcal T\) place larger \(\tau\) to the left. Then the free-energy shift \(\Delta F\) obeys
\[
e^{-\beta\Delta F}=\frac{Z}{Z_0}=\sum_{N=0}^\infty\frac{(-1)^N}{N!}\int_0^\beta d\tau_1\cdots d\tau_N\,\langle\mathcal T\,V(\tau_1)\cdots V(\tau_N)\rangle .
\]

*Proof.* The operator \(U(\tau)=e^{\tau H_0}e^{-\tau H}\) satisfies \(dU/d\tau=e^{\tau H_0}(H_0-H)e^{-\tau H}=-V(\tau)U\) with \(U(0)=1\). Iterating the integral form gives \((-1)^N\) times integrals over \(\tau_1>\dots>\tau_N\). The time-ordered product is symmetric in its arguments, so each ordered region is \(1/N!\) of the full cube. Finally \(Z=\mathrm{Tr}\,e^{-\beta H_0}U(\beta)=Z_0\langle U(\beta)\rangle\). As \(\beta\to\infty\), \(\Delta F\) tends order by order to the ground-state energy shift. ∎

### Lemma 2: the two-point functions

For a correlator \(C(\tau)\) on \(0<\tau<\beta\), extended with period \(\beta\), write \(C(\tau)=\beta^{-1}\sum_n\tilde C(\xi_n)e^{-i\xi_n\tau}\) with \(\xi_n=2\pi n\,kT\) and \(\tilde C(\xi_n)=\int_0^\beta e^{i\xi_n\tau}C(\tau)\,d\tau\). The dipole correlator \(\langle\mathcal T d_i(\tau)d_j(0)\rangle\) of one body then transforms to \(\delta_{ij}\alpha(i\xi_n)\), up to terms of order \(\beta e^{-\beta\omega}\) with \(\omega\) the gap, where
\[
\alpha(i\xi)=\sum_n\frac{2\omega_n|d_n|^2}{\omega_n^2+\xi^2},
\]
and the field correlator \(\langle\mathcal T D_i(\mathbf r_A,\tau)D_j(\mathbf r_B,0)\rangle\) transforms to
\[
G_{ij}(\mathbf r,i\xi)=\frac1{\mathcal V}\sum_{\mathbf k}\frac{4\pi\,(k^2\delta_{ij}-k_ik_j)}{k^2+\kappa^2}\,e^{i\mathbf k\cdot\mathbf r},\qquad \mathbf r=\mathbf r_A-\mathbf r_B .
\]

*Proof.* Measure energies from the ground state. The thermal trace is \(Z_A^{-1}\sum_{mn}e^{-(\beta-\tau)\omega_m}e^{-\tau\omega_n}\langle m|d_i|n\rangle\langle n|d_j|m\rangle\). Terms with both states excited carry at most \(e^{-\beta\omega}\) at each \(\tau\), hence at most \(\beta e^{-\beta\omega}\) after the integral over \(\tau\), \(Z_A=1+O(e^{-\beta\omega})\), and the term \(m=n=0\) vanishes by A2. The terms with one state excited give \(\delta_{ij}\sum_n|d_n|^2(e^{-\omega_n\tau}+e^{-\omega_n(\beta-\tau)})\). Since \(e^{i\xi_n\beta}=1\),
\[
\int_0^\beta e^{i\xi\tau}\big(e^{-\omega\tau}+e^{-\omega(\beta-\tau)}\big)d\tau=(1-e^{-\beta\omega})\Big[\frac1{\omega-i\xi}+\frac1{\omega+i\xi}\Big]=(1-e^{-\beta\omega})\frac{2\omega}{\omega^2+\xi^2}.
\]
For the field, \(a(\tau)=ae^{-\omega\tau}\), \(a^\dagger(\tau)=a^\dagger e^{\omega\tau}\), \(\langle aa^\dagger\rangle=\bar n+1\), \(\langle a^\dagger a\rangle=\bar n=1/(e^{\beta\omega}-1)\). The prefactor \(i^2\) cancels the minus sign of the cross terms, so each mode contributes
\[
\frac{2\pi\omega}{\mathcal V}\,e_ie_j\big[(\bar n+1)e^{-\omega\tau}e^{i\mathbf k\cdot\mathbf r}+\bar n\,e^{\omega\tau}e^{-i\mathbf k\cdot\mathbf r}\big].
\]
The polarization sum \(\sum_\lambda e_ie_j=\delta_{ij}-\hat k_i\hat k_j\) is even in \(\mathbf k\), so \(\mathbf k\to-\mathbf k\) may be taken in the second term. Also \(\bar ne^{\omega\tau}=(\bar n+1)e^{-\omega(\beta-\tau)}\) and \((\bar n+1)(1-e^{-\beta\omega})=1\). The same integral therefore gives \(2\omega/(\omega^2+\xi^2)\) at every temperature, and \(2\pi\omega\cdot2\omega/(\omega^2+\xi^2)=4\pi k^2/(k^2+\kappa^2)\). ∎

Two properties of \(\alpha\) are used later. It is even in \(\xi\), positive, and bounded by both \(\alpha(0)\) and \(S/\xi^2\). Because \(\omega_n^2/(\omega_n^2+\xi^2)\ge1-\xi^2/\omega_0^2\) for every \(\omega_n\ge\omega_0\), it also obeys \(0\le1-\alpha(i\xi)/\alpha(0)\le\xi^2/\omega_0^2\).

### Lemma 3: only the ring survives

The coefficient of \(\lambda_1^2\lambda_2^2\lambda_3^2\) in \(\Delta F\) is the lowest term containing all three \(\lambda_A\), and it equals
\[
F_3=-kT\sum_{n=-\infty}^{\infty}\alpha_1\alpha_2\alpha_3\,\mathrm{Tr}\,[G_{12}G_{23}G_{31}]\Big|_{\xi_n}.
\]
The coefficient of \(\lambda_1^2\lambda_2^2\) is \(F_2=-\tfrac12kT\sum_n\alpha_1\alpha_2\,\mathrm{Tr}\,[G_{12}G_{21}]\).

*Proof.* The average over \(H_0\) factorizes into one average per body and one over the field. A body that appears once gives \(\langle\mathbf d_A\rangle=0\) by A2, up to the thermal weight \(e^{-\beta\omega}\) of the excited states, which is dropped as in Lemma 2, so every \(\lambda_A\) that appears in \(Z/Z_0\) has power at least two, and the same holds for the logarithm. With all three present the order is at least six, and at order six the powers are \((2,2,2)\). Each body then enters through its two-point function alone, whether or not it is harmonic.

The field average factorizes into pairings (Wick's theorem). Let \(b_1\) be a ladder operator, for which \(b_1e^{-\beta H_0}=\eta\,e^{-\beta H_0}b_1\) with a number \(\eta\ne1\), and let \(b_2,\dots,b_6\) be linear in ladder operators. Commuting \(b_1\) to the right end and returning it by the cyclic property of the trace gives \((1-\eta)\langle b_1\cdots b_6\rangle=\sum_j[b_1,b_j]\langle\text{rest}\rangle\). The two-operator case reads \((1-\eta)\langle b_1b_j\rangle=[b_1,b_j]\), so \(\langle b_1\cdots b_6\rangle=\sum_j\langle b_1b_j\rangle\langle\text{rest}\rangle\). By linearity this holds for field operators in any fixed time order, and repetition gives the sum over all \(5\cdot3\cdot1=15\) pairings.

At order six the sign \((-1)^6\) and the six minus signs of \(V\) give \(+1\). The six vertices are assigned to the bodies, two each, in \(6!/(2!)^3\) equivalent ways, so the weight is \(1/8\). The same count gives \(1/2\) for one body at second order and \(1/4\) for two bodies at fourth order. Let \(z_S\) be the coefficient of \(\prod_{A\in S}\lambda_A^2\) in \(Z/Z_0\). Put \(s_A=z_A\), in which the two vertices of \(A\) are paired with each other. For two bodies, one pairing is self times self and two join the bodies, so \(z_{12}=s_1s_2+p_{12}\). For three bodies, one pairing is all self, \(3\times2=6\) are one self pairing times a joined pair, and the other 8 link \(1\to2\to3\to1\). The time integrals of unlinked parts factorize, and so do the weights, \(\tfrac18=\tfrac12\cdot\tfrac14=(\tfrac12)^3\). Thus
\[
z_{123}=s_1s_2s_3+s_1p_{23}+s_2p_{13}+s_3p_{12}+\rho ,
\]
with \(\rho\) the sum of the rings. In \(\ln(1+u)=u-u^2/2+u^3/3\) the coefficient of \(\lambda_1^2\lambda_2^2\lambda_3^2\) is \(z_{123}-(z_1z_{23}+z_2z_{13}+z_3z_{12})+2z_1z_2z_3\), since each product of two factors occurs twice in \(u^2\) and the triple product six times in \(u^3\). The terms \(s_1s_2s_3\) come with \(1-3+2=0\) and each \(s\,p\) with \(1-1=0\), which leaves \(\rho\).

The 8 rings differ in which of the two vertices of each body faces the next body. Renaming the two times and two Cartesian indices of a body maps one choice onto the other, and its time-ordered correlator is symmetric under that exchange. The rings are therefore equal, and \(8\cdot\tfrac18=1\):
\[
\rho=\int d^6\tau\;\mathrm{Tr}\big[C_1(\tau_1-\tau_1')\,\mathcal G_{12}(\tau_1'-\tau_2)\,C_2(\tau_2-\tau_2')\,\mathcal G_{23}(\tau_2'-\tau_3)\,C_3(\tau_3-\tau_3')\,\mathcal G_{31}(\tau_3'-\tau_1)\big],
\]
where \(C_A\) and \(\mathcal G_{AB}\) are the correlators of Lemma 2 in time. Insert the six Fourier series, each with \(\beta^{-1}\). Each time integral gives \(\beta\) and equates the frequencies of the two adjacent factors. The powers of \(\beta\) cancel and one frequency sum remains. Since \(\ln(Z/Z_0)=-\beta\Delta F\), \(F_3=-\rho/\beta\). For the pair, \(z_{12}-z_1z_2=p_{12}\) has 2 rings of weight \(1/4\), hence the factor \(1/2\). ∎

As \(\beta\to\infty\), \(kT\sum_n\to\int_{-\infty}^\infty d\xi/2\pi\), because the spacing of the \(\xi_n\) is \(2\pi kT\). The summand is even in \(\xi\), so this is \(\tfrac1\pi\int_0^\infty d\xi\), and
\[
E_3=-\frac1\pi\int_0^\infty\!d\xi\,\alpha_1\alpha_2\alpha_3\,\mathrm{Tr}[G_{12}G_{23}G_{31}],\qquad E_2=-\frac1{2\pi}\int_0^\infty\!d\xi\,\alpha_1\alpha_2\,\mathrm{Tr}[G_{12}G_{21}].
\]

*Remark.* With real dipole matrix elements and no isotropy the same proof gives \(\mathrm{Tr}[\alpha_1G_{12}\alpha_2G_{23}\alpha_3G_{31}]\) with symmetric tensors \(\alpha_A\). The numerical check tests this form, sign and prefactor included, against sixth- and fourth-order Rayleigh-Schrödinger theory in Fock space for anisotropic four-level atoms coupled to four modes.

### Lemma 4: the propagator

In infinite space and for \(\mathbf r\ne0\), \(G(\mathbf r,i\xi)=(\nabla\nabla-\kappa^2\mathbf 1)f=T(\mathbf r,i\xi)\) with \(f=e^{-\kappa r}/r\).

*Proof.* The radial derivatives are \(f'=-(1+x)e^{-x}/r^2\) and \(f''=(2+2x+x^2)e^{-x}/r^3\). Hence \(\nabla^2f=f''+2f'/r=x^2e^{-x}/r^3=\kappa^2f\) for \(r>0\), while the flux \(4\pi r^2f'\to-4\pi\) at the origin. So \((\kappa^2-\nabla^2)f=4\pi\delta(\mathbf r)\), and \(f\) has the Fourier transform \(4\pi/(k^2+\kappa^2)\). With \(\mathcal V^{-1}\sum_{\mathbf k}\to\int d^3k/(2\pi)^3\) and \(k_j\to-i\partial_j\), the numerator \(k^2\delta_{ij}-k_ik_j\) becomes \(-\nabla^2\delta_{ij}+\partial_i\partial_j\), and \(\nabla^2f=\kappa^2f\) away from the origin. For a radial function \(\partial_if=f'\hat r_i\) and \(\partial_j\hat r_i=(\delta_{ij}-\hat r_i\hat r_j)/r\), so \(\nabla\nabla f=f''\hat{\mathbf r}\hat{\mathbf r}+(f'/r)(\mathbf 1-\hat{\mathbf r}\hat{\mathbf r})\). In units of \(e^{-x}/r^3\), with \(\kappa^2f=x^2\), the longitudinal eigenvalue of \(G\) is \(2+2x+x^2-x^2=2+2x\equiv\Lambda\) and the doubly degenerate transverse one is \(-(1+x)-x^2=-B\). Then \(G\propto\Lambda\,\hat{\mathbf r}\hat{\mathbf r}-B(\mathbf 1-\hat{\mathbf r}\hat{\mathbf r})\), and \(\Lambda+B=A\). ∎

The \(k\) integral needs a cutoff at large \(k\). A factor \(e^{-k^2s^2}\) convolves \(G\) with a Gaussian of width proportional to \(s\), and the result tends to \(T\) as \(s\to0\) at fixed \(\mathbf r\ne0\). The numerical check evaluates this cut-off mode sum by quadrature and compares it with \(T\). The self terms \(s_A\), which depend on the cutoff, cancelled in Lemma 3. Lemmas 3 and 4 prove part (a). At \(\kappa=0\), \(T=(3\hat{\mathbf r}\hat{\mathbf r}-\mathbf 1)/r^3\) is the electrostatic dipole tensor, so the Coulomb coupling absent from \(V\) is carried by the field \(\mathbf D\).

### Lemma 5: the trace

With \(A_{AB}=A(\kappa r_{AB})\), \(B_{AB}=B(\kappa r_{AB})\) and \(c_A=\cos\theta_A\), \(\mathrm{Tr}[T_{12}T_{23}T_{31}]=e^{-\kappa L}Q/\Pi\), where
\[
\begin{aligned}
Q={}&-A_{12}A_{23}A_{31}\,c_1c_2c_3-\big(A_{12}A_{23}B_{31}c_2^2+A_{23}A_{31}B_{12}c_3^2+A_{31}A_{12}B_{23}c_1^2\big)\\
&+\big(A_{12}B_{23}B_{31}+A_{23}B_{31}B_{12}+A_{31}B_{12}B_{23}\big)-3B_{12}B_{23}B_{31}.
\end{aligned}
\]

*Proof.* Let \(\mathbf a,\mathbf b,\mathbf g\) be unit vectors along \(1\to2\), \(2\to3\), \(3\to1\). The exponentials multiply to \(e^{-\kappa L}\). The product of the brackets has eight terms. Three dyads give \(\mathrm{Tr}[\mathbf{aa}\,\mathbf{bb}\,\mathbf{gg}]=(\mathbf a\cdot\mathbf b)(\mathbf b\cdot\mathbf g)(\mathbf g\cdot\mathbf a)\equiv P\). Two dyads give a squared scalar product with one factor \(-B\), one dyad gives 1 with two factors \(-B\), and no dyad gives \(\mathrm{Tr}\,\mathbf 1=3\) with three. Consecutive head-to-tail vectors turn by the exterior angle, so \(\mathbf a\cdot\mathbf b=-c_2\), \(\mathbf b\cdot\mathbf g=-c_3\), \(\mathbf g\cdot\mathbf a=-c_1\) and \(P=-c_1c_2c_3\).

At \(\kappa=0\), \(A=3\) and \(B=1\), so \(Q(0)=27P-9\Sigma+9-3\) with \(\Sigma=c_1^2+c_2^2+c_3^2\). Three points lie in a plane, so the Gram determinant of \(\mathbf a,\mathbf b,\mathbf g\), which is \(1+2P-\Sigma\), vanishes. Then \(Q(0)=27P-9-18P+6=9P-3=-3(1+3c_1c_2c_3)\). ∎

This proves part (b). The retardation factor depends on the length of the closed path \(1\to2\to3\to1\), so frequencies well above \(c/L\) are cut off whichever sides make up \(L\).

## Part II. The two zones, special shapes, temperature and an example

Part I established the following. With \(\kappa=\xi/c\), perimeter \(L\), \(\Pi=(r_{12}r_{23}r_{31})^3\) and \(c_A=\cos\theta_A\),
\[
E_3=-\frac1{\pi\Pi}\int_0^\infty\!d\xi\;\alpha_1\alpha_2\alpha_3\,e^{-\kappa L}Q(\kappa),\qquad E_2=-\frac1{2\pi}\int_0^\infty\!d\xi\;\alpha_1\alpha_2\,\mathrm{Tr}\,T^2 ,
\]
where \(e^{-\kappa L}Q/\Pi=\mathrm{Tr}[T_{12}T_{23}T_{31}]\), \(T=e^{-x}r^{-3}[A\hat{\mathbf r}\hat{\mathbf r}-B\mathbf 1]\), \(x=\kappa r\), \(A=3+3x+x^2\), \(B=1+x+x^2\). In units of \(e^{-x}/r^3\), \(T\) has the longitudinal eigenvalue \(\Lambda=A-B=2+2x\) and the transverse eigenvalue \(-B\), twice. The polynomial \(Q=\sum q_n\kappa^n\) of Lemma 5 has \(Q(0)=-3(1+3c_1c_2c_3)\). Each \(\alpha(i\xi)\) lies below \(\alpha(0)\) and \(S/\xi^2\), and \(1-\alpha(i\xi)/\alpha(0)\le\xi^2/\omega_0^2\). At finite temperature \(\tfrac1\pi\int_0^\infty d\xi\) is replaced by \(kT\sum_{n=-\infty}^\infty\) over \(\xi=2\pi|n|kT\).

Both limits rest on one bound. The coefficient \(q_n\) is a sum of products of \(n\) sides with numbers and cosines. Every side is at most \(L/2\), so \(|q_n|\le M_nL^n\) with \(M_n\) independent of shape and size.

This part has proved the ring integral for the three-body energy and the form of its trace, parts (a) and (b) of the theorem, and has bounded the coefficients of \(Q\). The near-zone and far-zone limits, parts (c) and (d), remain to be proved, followed by special shapes, finite temperature and a worked example.
